ELASTODIFFUSION TENSOR FROM ELASTIC DIPOLES: CARBON IN BCC IRON UNDER UNIAXIAL ⟨100⟩ STRESS

PROBLEM

An interstitial solute diffuses in a cubic crystal under a small homogeneous strain ε.
(a) Express the diffusion tensor to first order in ε by the elastic dipoles of the sites and saddle points.
(b) Evaluate it for octahedral sites in a bcc crystal.
(c) Find the diffusion anisotropy of carbon in bcc iron under tension along [100].

PREMISES AND CONVENTIONS

Repeated Cartesian indices i, j, k, l are summed. Tensile stress and strain are positive. The strain is symmetric, without rotation. D0 is the diffusivity of the unstrained crystal at temperature T, and k_B is the Boltzmann constant.

P1. The solute is dilute, and its jumps form a Markov process. There are n site types s, equivalent by symmetry in the unstrained crystal.

P2. Strain shifts the energy of a site or saddle point by −P_kl ε_kl. The symmetric dipole P is independent of strain. P^s denotes a site dipole and P^m the saddle dipole of jump m.

P3. Rates follow transition-state theory with strain-independent prefactors.

P4. In the strained crystal, the jumps from each site satisfy Σ_m w_m r_m = 0, where w is the rate and r the jump vector. This is the condition under which correlation terms vanish.

P5. The strain is held constant, and the site populations are stationary.

PART (a): GENERAL RESULT

Step 1. Diffusivity from jumps.

Let R be the total displacement, with ⟨R_i R_j⟩ = 2 D_ij t. A jump changes R_i R_j by R_i r_j + r_i R_j + r_i r_j. Hence

d⟨R_i R_j⟩/dt = ⟨R_i Σ_m w_m r_j⟩ + ⟨R_j Σ_m w_m r_i⟩ + ⟨Σ_m w_m r_i r_j⟩.

The first two terms vanish by P4. With p_s the population of site type s,

D_ij = (1/2) Σ_s p_s Σ_m w_m r_i r_j.   (1)

Step 2. Populations and rates under strain.

The unstrained sites have equal energies, so

p_s = exp(P^s_kl ε_kl / k_B T) / Z, with Z = Σ_s exp(P^s_kl ε_kl / k_B T).

The barrier changes by −(P^m_kl − P^s_kl) ε_kl, so

w_m = w0_m exp[(P^m_kl − P^s_kl) ε_kl / k_B T].

In the product the dipole of the starting site cancels from the exponent:

p_s w_m = w0_m exp(P^m_kl ε_kl / k_B T) / Z.   (2)

A jump and its reverse share one saddle point. They also have equal w0, because their end sites are equivalent in the unstrained crystal. Their fluxes (2) are therefore equal, which confirms that the populations are stationary.

Step 3. Expansion of the flux.

Let P̄_kl = (1/n) Σ_s P^s_kl be the mean site dipole. To first order, Z = n(1 + P̄_kl ε_kl / k_B T), and

p_s w_m = (w0_m / n) [1 + (P^m_kl − P̄_kl) ε_kl / k_B T].

Step 4. Expansion of the jump vectors.

A jump vector r0 becomes r_i = r0_i + ε_ik r0_k. To first order,

r_i r_j = r0_i r0_j + ε_ik r0_k r0_j + ε_jk r0_i r0_k.

Cubic symmetry makes the unstrained diffusion tensor D0 δ_ij. Inserted in (1), the last two terms contribute D0(ε_ij + ε_ji).

Step 5. Collection of terms.

Let ⟨...⟩₀ be the average over the n site types with equal weights. Then

D_ij = D0 δ_ij + d_ijkl ε_kl,

d_ijkl = (1/(2 k_B T)) ⟨Σ_m w0_m r0_i r0_j (P^m_kl − P̄_kl)⟩₀ + D0(δ_ik δ_jl + δ_il δ_jk).   (3)

The crystal symmetry permutes the equivalent site types, so P̄_kl is invariant under the cubic group. A symmetric second-rank tensor with this invariance is P̄ δ_kl. The site dipoles therefore contribute −D0 δ_ij P̄ ε_kk / k_B T, which is isotropic. The first-order anisotropy comes from the saddle dipoles and from the geometric term.

PART (b): OCTAHEDRAL SITES IN A BCC CRYSTAL

Step 6. Jump network.

The model places the solute on octahedral sites, with jumps of length b = a/2 through tetrahedral saddle points; a is the cubic lattice parameter. Host atoms lie at (0,0,0) and (a/2,a/2,a/2), plus lattice translations.

The site (a/2,0,0) has its fourfold axis along x and is called an x-site. Its four jumps go along ±y to z-sites and along ±z to y-sites. Cyclic permutation gives the other types, so jumps along x start from y-sites and z-sites.

Each octahedral site is an inversion centre. Homogeneous strain preserves this inversion, so jumps along +r and −r have equal rates. This proves P4 for the network.

Step 7. Dipoles.

The fourfold axis and mirror planes of an x-site give P^s = diag(A, B, B). Thus P̄ = (A + 2B)/3.

The jump from (a/2,0,0) to (a/2,a/2,0) has its saddle point at (a/2,a/4,0). Mirror planes normal to x and z pass through this point, so the off-diagonal dipole components vanish. A quarter turn about the y-direction through the point, followed by reflection in the plane y = a/4, maps the host lattice onto itself and interchanges x and z. The saddle dipole is therefore tetragonal about the jump direction. Its component is P∥ along the jump and P⊥ along the other two axes.

Step 8. Tensor components.

In the unstrained crystal each site type has population 1/3 and every jump has rate w0. Two site types have two jumps each along x, so

D0 = (1/2)(1/3)(4 w0 b²) = (2/3) w0 b² = w0 a²/6.

All jumps along x share the saddle dipole diag(P∥, P⊥, P⊥). Equation (3) gives

d_xxxx = D0[(P∥ − P̄)/k_B T + 2],
d_xxyy = D0(P⊥ − P̄)/k_B T,
d_xyxy = D0.

The last component is purely geometric, because r0_x r0_y = 0 for every jump.

PART (c): TENSION ALONG [100]

Step 9. Strain.

For stress σ along x, the cubic form of Hooke's law with traction-free lateral faces gives

ε_xx = σ(C11 + C12)/[(C11 − C12)(C11 + 2C12)],
ε_yy = ε_zz = −σ C12/[(C11 − C12)(C11 + 2C12)].

Subtraction gives ε_xx − ε_yy = σ/(C11 − C12).

Step 10. Diffusivities.

D_xx/D0 − 1 = [(P∥ − P̄)/k_B T + 2] ε_xx + 2[(P⊥ − P̄)/k_B T] ε_yy,   (4)

D_yy/D0 − 1 = [(P⊥ − P̄)/k_B T] ε_xx + [(P∥ + P⊥ − 2P̄)/k_B T + 2] ε_yy.   (5)

By symmetry D_zz = D_yy. Subtracting (5) from (4) eliminates P̄:

(D_xx − D_yy)/D0 = [σ/(C11 − C12)] [(P∥ − P⊥)/k_B T + 2].   (6)

Step 11. Numerical illustration.

Take T = 300 K and σ = 10 MPa. The compiled elastic constants of bcc iron at 300 K are C11 = 232.2 GPa and C12 = 135.6 GPa (listed by Xianwei Sha 2006). The strain is calculated with these host constants.

The carbon dipoles are assumed model parameters: A = 17 eV, B = 8 eV, P∥ = 5 eV and P⊥ = 13 eV. The mean site dipole is then P̄ = 11.0 eV, and k_B T = 0.0259 eV.

The strains are
ε_xx = 7.56 × 10⁻⁵,
ε_yy = ε_zz = −2.79 × 10⁻⁵.

Equations (4) and (5) give
D_xx/D0 − 1 = −0.0217,
D_yy/D0 − 1 = 0.0101.

Equation (6) gives
(D_xx − D_yy)/D0 = −0.0318.

Of this difference, the saddle dipole supplies −0.0320 and the geometric term 2.07 × 10⁻⁴.

As a check, (1) and (2) without expansion of the exponentials give

D_xx/D0 = 3(1 + ε_xx)² exp(g_x)/Z,

where g_x = (P∥ ε_xx + 2P⊥ ε_yy)/k_B T. This yields D_xx/D0 − 1 = −0.0216, which agrees with the linear result within 2 percent.

ANSWER

In this model, tension along [100] lowers the carbon diffusivity along the stress axis and raises it across that axis. The sign of the anisotropy follows from (6): P∥ is smaller than P⊥ by more than 2k_B T, so the bracket is negative.